# Charge-pumping current from the number of recombining traps: a numerical check

```python
# Result under test: charge-pumping current I = q f A N, where
#   q = elementary charge, f = gate frequency, A = gate area,
#   N = traps per area that recombine one electron-hole pair per cycle.
# Independent road: occupancy of traps in a silicon surface driven by a
# trapezoidal gate pulse, with electrons and holes counted over one cycle.
# Trap levels are energies in eV measured from the intrinsic level.
# Lengths are in cm, times in s, densities in cm^-3 or cm^-2 in the code.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

q = const.e
eps0 = const.epsilon_0 / 100.0             # F/cm

# Given data
N_traps, area, freq = 8e10, 1e-7, 1e6

# Rough typical values for a hafnia gate stack on silicon
doping = 3e17
v_flat, v_base, v_top = -0.8, -1.2, 1.2
t_ramp = 50e-9
sigma0 = 1e-15                             # both capture cross-sections
v_thermal_300, ni_300 = 1e7, 1e10
gap_zero = 1.20                            # eV, gap extrapolated to 0 K
d_sio2, d_hfo2 = 1.0, 5.0                  # nm
k_sio2, k_hfo2, k_si = 3.9, 20.0, 11.7
channel_length, mobility = 1e-4, 200.0
cox = eps0 / ((d_sio2 / k_sio2 + d_hfo2 / k_hfo2) * 1e-7)
eps_si = k_si * eps0


def material(temp):
    """Thermal voltage, intrinsic density, thermal speed, bulk potential."""
    phi_t = const.k * temp / q
    boltz = const.k / q
    ni = ni_300 * (temp / 300)**1.5 * np.exp(
        gap_zero / (2 * boltz) * (1 / 300 - 1 / temp))
    speed = v_thermal_300 * np.sqrt(temp / 300)
    return phi_t, ni, speed, phi_t * np.log(doping / ni)


def gate_curve(temp):
    """Surface potential grid and the gate voltage that produces it."""
    phi_t, ni, _, _ = material(temp)
    psi = np.linspace(-0.4, 1.3, 17001)
    u = psi / phi_t
    bracket = (np.exp(-u) + u - 1) + (ni / doping)**2 * (np.exp(u) - u - 1)
    charge = np.sqrt(2 * eps_si * q * phi_t * doping * np.maximum(bracket, 0))
    return psi, v_flat + psi + np.sign(psi) * charge / cox


def threshold(temp):
    psi, vg = gate_curve(temp)
    return np.interp(2 * material(temp)[3], psi, vg)


def pump(levels, f=freq, top=v_top, temp=300.0, sigma=sigma0,
         cap=None, steps=1000):
    """Electrons and holes captured per trap in one periodic cycle."""
    phi_t, ni, speed, fermi = material(temp)
    c = sigma * speed
    mid = (np.arange(steps) + 0.5) / steps
    rise = v_base + (top - v_base) * mid
    flat = 0.5 / f - t_ramp
    assert flat > 0
    vg = np.concatenate(([v_base], rise, [top], rise[::-1]))
    dt = np.full(vg.size, t_ramp / steps)
    dt[0] = dt[steps + 1] = flat
    psi_grid, vg_grid = gate_curve(temp)
    x = np.interp(vg, vg_grid, psi_grid) - fermi
    if cap is not None:
        limit = phi_t * np.log(cap / ni)
        x = np.clip(x, -limit, limit)
    n, p = ni * np.exp(x / phi_t), ni * np.exp(-x / phi_t)
    n1, p1 = ni * np.exp(levels / phi_t), ni * np.exp(-levels / phi_t)
    occ = np.zeros_like(levels)
    for _ in range(3):
        start = occ.copy()
        electrons = np.zeros_like(levels)
        holes = np.zeros_like(levels)
        for nk, pk, step in zip(n, p, dt):
            rate_n, rate_p = c * (nk + n1), c * (pk + p1)
            total = rate_n + rate_p
            target = c * (nk + p1) / total
            change = (target - occ) * (-np.expm1(-total * step))
            # n p = n1 p1, so each band shares the change by its own rate
            electrons += change * rate_n / total
            holes -= change * rate_p / total
            occ = occ + change
    assert np.max(np.abs(occ - start)) < 1e-8      # periodic state reached
    return electrons, holes


# Current from the formula
current = q * freq * area * N_traps
assert abs(current * 1e9 - 1.3) < 0.05

# Current from simulated traps near midgap, at three frequencies
near_mid = np.linspace(-0.15, 0.15, 101)
simulated = {}
for f in (0.5e6, 1e6, 2e6):
    electrons, holes = pump(near_mid, f=f)
    assert np.allclose(electrons, holes, atol=1e-7)
    simulated[f] = q * f * area * N_traps * holes.mean()
    # tolerance: small emission from the outer levels during the ramps
    assert abs(simulated[f] / (q * f * area * N_traps) - 1) < 3e-3
    if f == freq:
        pairs_mid = holes.mean()

# A pulse that never inverts the surface must pump almost nothing
v_th = threshold(300.0)
weak_top = v_th - 0.6
weak_pairs = pump(near_mid, top=weak_top)[1].mean()
assert abs(weak_pairs) < 1e-2

# Energy window: simulated integral against the emission estimate
levels = np.linspace(-0.54, 0.54, 433)


def window_simulated(**options):
    return np.trapezoid(pump(levels, **options)[1], levels) \
        if hasattr(np, "trapezoid") else np.trapz(
            pump(levels, **options)[1], levels)


def window_estimate(temp, sigma=sigma0):
    phi_t, ni, speed, _ = material(temp)
    t_emit = t_ramp * (threshold(temp) - v_flat) / (v_top - v_base)
    return 2 * phi_t * np.log(1 / (sigma * speed * ni * t_emit)), t_emit


win = window_simulated()
win_est, t_emit = window_estimate(300.0)
win_fine = window_simulated(steps=2000)
assert abs(win_fine / win - 1) < 2e-3
hot = 398.0
win_hot = window_simulated(temp=hot)
win_hot_est = window_estimate(hot)[0]
# tolerance: each of the two window edges is soft on the scale of kT
assert abs(win - win_est) < 2 * material(300.0)[0]
assert abs(win_hot - win_hot_est) < 2 * material(hot)[0]
density = N_traps / win
current_hot = q * freq * area * density * win_hot

# Cross-section uncertainty and carrier degeneracy
win_sigma = window_simulated(sigma=10 * sigma0)
assert win_sigma < win
win_cap = window_simulated(cap=1e19)

# Oxide voltage and inversion layer at the pulse top
psi_grid, vg_grid = gate_curve(300.0)
psi_top = np.interp(v_top, vg_grid, psi_grid)
v_ox = v_top - v_flat - psi_top
v_sio2 = v_ox * cox * d_sio2 * 1e-7 / (k_sio2 * eps0)
v_hfo2 = v_ox - v_sio2
sheet = cox * v_ox / q - np.sqrt(2 * eps_si * doping * psi_top / q)

# Direct tunnelling scale: WKB through the tilted two-layer barrier
barrier_sio2, barrier_hfo2 = 3.1, 1.5      # eV
mass_sio2, mass_hfo2 = 0.5, 0.17           # free-electron masses


def kappa(mass, barrier):
    """Decay constant of the wave function in 1/nm."""
    return np.sqrt(2 * mass * const.m_e * q * max(barrier, 0)) \
        / const.hbar * 1e-9


action = quad(lambda z: kappa(
    mass_sio2, barrier_sio2 - v_sio2 * z / d_sio2), 0, d_sio2)[0]
action += quad(lambda z: kappa(
    mass_hfo2, barrier_hfo2 - v_sio2 - v_hfo2 * z / d_hfo2), 0, d_hfo2)[0]
attempt = 0.2 * q / const.h                # rough: 0.2 eV level over h
leak_density = q * sheet * attempt * np.exp(-2 * action)
leak = leak_density * area
leak_one_percent = 0.01 * current / area

# Channel electrons leaving by diffusion to source and drain
diffusion = mobility * material(300.0)[0]
tau = channel_length**2 / (np.pi**2 * diffusion)
points = 400
h = channel_length / (points + 1)
slowest = eigh_tridiagonal(
    np.full(points, 2 * diffusion / h**2),
    np.full(points - 1, -diffusion / h**2),
    eigvals_only=True, select="i", select_range=(0, 0))[0]
assert abs(slowest * tau - 1) < 1e-4
stranded = sheet * np.exp(-t_emit / tau) / N_traps
assert stranded < 1e-3

# Depth of oxide traps reached by elastic tunnelling during the flat top
layer_width = 3e-7                         # rough inversion-layer width, cm
n_layer = sheet / layer_width
t_flat = 0.5 / freq - t_ramp
depth = np.log(sigma0 * v_thermal_300 * n_layer * t_flat) \
    / (2 * kappa(mass_sio2, barrier_sio2))

print(f"Recombining traps N = {N_traps:.1e} cm^-2")
print(f"Gate area A = {area:.1e} cm2")
print(f"Frequency f = {freq/1e6:.1f} MHz")
print(f"Elementary charge q = {q:.4e} C")
print(f"Traps under the gate A N = {area*N_traps:.0f}")
print(f"Charge per cycle q A N = {q*area*N_traps:.4e} C")
print(f"Charge-pumping current q f A N = {current*1e9:.4f} nA")
for f, value in simulated.items():
    print(f"Simulated current at {f/1e6:.1f} MHz = {value*1e9:.4f} nA")
print(f"Simulated pairs per midgap trap and cycle = {pairs_mid:.5f}")
print(f"SiO2 and HfO2 thickness = {d_sio2:.1f} and {d_hfo2:.1f} nm")
print(f"SiO2, HfO2, Si permittivity = {k_sio2}, {k_hfo2}, {k_si}")
print(f"Doping = {doping:.1e} cm^-3")
print(f"Capture cross-section = {sigma0:.1e} cm2")
print(f"Thermal speed at 300 K = {v_thermal_300:.1e} cm/s")
print(f"Intrinsic density at 300 K = {ni_300:.1e} cm^-3")
print(f"Pulse base and top = {v_base:.1f} and {v_top:.1f} V")
print(f"Flat-band and threshold voltage = {v_flat:.2f} and {v_th:.2f} V")
print(f"Ramp time and flat time = {t_ramp*1e9:.0f} and {t_flat*1e9:.0f} ns")
print(f"Weak pulse top = {weak_top:.2f} V")
print(f"Pairs per trap and cycle, weak pulse = {weak_pairs:.1e}")
print(f"Emission time in ramp = {t_emit*1e9:.1f} ns")
print(f"Thermal energy at 300 K = {material(300.0)[0]:.5f} eV")
print(f"Energy window at 300 K, simulated = {win:.3f} eV")
print(f"Energy window at 300 K, estimate = {win_est:.3f} eV")
print(f"Mean trap density = {density:.2e} cm^-2 eV^-1")
print(f"Energy window at {hot:.0f} K, simulated = {win_hot:.3f} eV")
print(f"Energy window at {hot:.0f} K, estimate = {win_hot_est:.3f} eV")
print(f"Current at {hot:.0f} K, same density = {current_hot*1e9:.3f} nA")
print(f"Current change at {hot:.0f} K = {100*(current_hot/current-1):.1f} %")
print(f"Window, tenfold cross-section = {win_sigma:.3f} eV")
print(f"Density, tenfold cross-section = "
      f"{N_traps/win_sigma:.2e} cm^-2 eV^-1")
print(f"Window change, carriers capped at 1e19 cm^-3 = "
      f"{100*(win_cap/win-1):.3f} %")
print(f"Voltage across stack at pulse top = {v_ox:.2f} V")
print(f"Field in SiO2 at pulse top = {v_sio2/d_sio2*10:.1f} MV/cm")
print(f"Inversion electrons at pulse top = {sheet:.2e} cm^-2")
print(f"SiO2, HfO2 barriers = {barrier_sio2}, {barrier_hfo2} eV")
print(f"SiO2, HfO2 tunnel masses = {mass_sio2}, {mass_hfo2} m_e")
print(f"Attempt rate for tunnelling = {attempt:.1e} 1/s")
print(f"Direct tunnelling scale = {leak_density:.1e} A/cm2")
print(f"Direct tunnelling current scale = {leak*1e9:.1e} nA")
print(f"Leakage equal to 1 % of signal = {leak_one_percent:.2e} A/cm2")
print(f"Channel length = {channel_length*1e4:.1f} micrometre")
print(f"Channel mobility = {mobility:.0f} cm2/Vs")
print(f"Slowest channel diffusion time = {tau*1e9:.3f} ns")
print(f"Stranded electrons over N = {stranded:.1e}")
print(f"Assumed inversion-layer width = {layer_width*1e7:.1f} nm")
print(f"Oxide-trap depth reached in flat top = {depth:.2f} nm")
print("all assertions hold")
```

Output:

```
Recombining traps N = 8.0e+10 cm^-2
Gate area A = 1.0e-07 cm2
Frequency f = 1.0 MHz
Elementary charge q = 1.6022e-19 C
Traps under the gate A N = 8000
Charge per cycle q A N = 1.2817e-15 C
Charge-pumping current q f A N = 1.2817 nA
Simulated current at 0.5 MHz = 0.6408 nA
Simulated current at 1.0 MHz = 1.2816 nA
Simulated current at 2.0 MHz = 2.5632 nA
Simulated pairs per midgap trap and cycle = 0.99988
SiO2 and HfO2 thickness = 1.0 and 5.0 nm
SiO2, HfO2, Si permittivity = 3.9, 20.0, 11.7
Doping = 3.0e+17 cm^-3
Capture cross-section = 1.0e-15 cm2
Thermal speed at 300 K = 1.0e+07 cm/s
Intrinsic density at 300 K = 1.0e+10 cm^-3
Pulse base and top = -1.2 and 1.2 V
Flat-band and threshold voltage = -0.80 and 0.26 V
Ramp time and flat time = 50 and 450 ns
Weak pulse top = -0.34 V
Pairs per trap and cycle, weak pulse = 1.5e-06
Emission time in ramp = 22.1 ns
Thermal energy at 300 K = 0.02585 eV
Energy window at 300 K, simulated = 0.648 eV
Energy window at 300 K, estimate = 0.673 eV
Mean trap density = 1.23e+11 cm^-2 eV^-1
Energy window at 398 K, simulated = 0.446 eV
Energy window at 398 K, estimate = 0.472 eV
Current at 398 K, same density = 0.882 nA
Current change at 398 K = -31.2 %
Window, tenfold cross-section = 0.538 eV
Density, tenfold cross-section = 1.49e+11 cm^-2 eV^-1
Window change, carriers capped at 1e19 cm^-3 = 0.000 %
Voltage across stack at pulse top = 0.93 V
Field in SiO2 at pulse top = 4.7 MV/cm
Inversion electrons at pulse top = 8.13e+12 cm^-2
SiO2, HfO2 barriers = 3.1, 1.5 eV
SiO2, HfO2 tunnel masses = 0.5, 0.17 m_e
Attempt rate for tunnelling = 4.8e+13 1/s
Direct tunnelling scale = 2.0e-06 A/cm2
Direct tunnelling current scale = 2.0e-04 nA
Leakage equal to 1 % of signal = 1.28e-04 A/cm2
Channel length = 1.0 micrometre
Channel mobility = 200 cm2/Vs
Slowest channel diffusion time = 0.196 ns
Stranded electrons over N = 1.1e-47
Assumed inversion-layer width = 3.0 nm
Oxide-trap depth reached in flat top = 0.92 nm
all assertions hold
```
